# Gravity sag of a 300 mm silicon wafer, with edge corrections: test program

```python
# Result under test: a horizontal (001) silicon wafer, simply supported on a
# continuous frictionless ring at its rim, sags at its centre by
#     w0 = 3 (5 + nu) rho g a^4 / (16 B h^2),   about 0.1 mm for 300 mm x 775 um.
# a radius, h thickness, rho density, g gravity, q = rho g h load per area,
# B biaxial modulus, nu in-plane averaged Poisson ratio, D bending stiffness.
# Scaled calculations use a = 1, D = 1, q = 1; deflection is positive downward.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants
from scipy.integrate import solve_bvp

# ---------- inputs (silicon constants are rough typical values) ----------
a, h, rho, g = 0.150, 775e-6, 2330.0, constants.g
C11, C12, C44 = 166e9, 64e9, 80e9
friction, inset, thickness_error = 0.3, 2e-3, 20e-6

# ---------- derived formulas ----------
Q11, Q12, Q66 = C11 - C12**2 / C11, C12 - C12**2 / C11, C44
B = Q11 + Q12
mean_Q11 = (3 * Q11 + Q12 + 2 * Q66) / 4
nu = (Q11 + 3 * Q12 - 2 * Q66) / (3 * Q11 + Q12 + 2 * Q66)
D = mean_Q11 * h**3 / 12
q = rho * g * h
t = h / a


def sag_formula(poisson, thickness=h):
    return 3 * (5 + poisson) * rho * g * a**4 / (16 * B * thickness**2)


w0 = sag_formula(nu)
scaled_sag = w0 * D / (q * a**4)
stress = 3 * (3 + nu) * q * a**2 / (8 * h**2)
slope = q * a**3 / (8 * D * (1 + nu))

# ---------- elastic constants from the full stiffness matrix ----------
C = np.diag([C11] * 3 + [C44] * 3)
C[:3, :3] += C12 * (1 - np.eye(3))
S = np.linalg.inv(C)
assert abs(B * (S[0, 0] + S[0, 1]) - 1) < 1e-10
plane_Q = np.linalg.inv(S[np.ix_([0, 1, 5], [0, 1, 5])])
angles = np.arange(64) * 2 * np.pi / 64
c, s = np.cos(angles), np.sin(angles)
along = np.array([c * c, s * s, 2 * c * s])
across = np.array([s * s, c * c, -2 * c * s])
Q_along = np.einsum('im,ij,jm->m', along, plane_Q, along)
Q_cross = np.einsum('im,ij,jm->m', along, plane_Q, across)
assert abs(Q_along.mean() / mean_Q11 - 1) < 1e-10
assert abs(Q_cross.mean() / Q_along.mean() - nu) < 1e-10
assert np.ptp(Q_along + Q_cross) / B < 1e-10
nu_direction = Q_cross / Q_along


def constrained_solve(K, f, rows):
    """Minimise the energy with rows @ x = 0; return x and the reactions."""
    m = len(rows)
    matrix = np.block([[K, rows.T], [rows, np.zeros((m, m))]])
    x = np.linalg.solve(matrix, np.r_[f, np.zeros(m)])
    return x[:len(f)], x[len(f):]


def radial_fe(nodes, ring, locked=False, thrust=0.0):
    """Cubic Hermite elements from the bending energy, per radian.
    The last unknown is a uniform in-plane strain. A locked rim has no
    radial motion of its lower edge; thrust pushes that edge inward."""
    n = len(nodes)
    K, f = np.zeros((2 * n + 1, 2 * n + 1)), np.zeros(2 * n + 1)
    points, weights = leg.leggauss(5)
    for i in range(n - 1):
        L = nodes[i + 1] - nodes[i]
        ids = np.arange(2 * i, 2 * i + 4)
        for p, wt in zip((points + 1) / 2, weights * L / 2):
            r = nodes[i] + L * p
            N = np.array([1 - 3*p**2 + 2*p**3, L * (p - 2*p**2 + p**3),
                          3*p**2 - 2*p**3, L * (p**3 - p**2)])
            d1 = np.array([(-6*p + 6*p**2) / L, 1 - 4*p + 3*p**2,
                           (6*p - 6*p**2) / L, 3*p**2 - 2*p])
            d2 = np.array([(-6 + 12*p) / L**2, (-4 + 6*p) / L,
                           (6 - 12*p) / L**2, (6*p - 2) / L])
            hoop = d1 / r
            K[np.ix_(ids, ids)] += wt * r * (
                np.outer(d2, d2) + np.outer(hoop, hoop)
                + nu * (np.outer(d2, hoop) + np.outer(hoop, d2)))
            f[ids] += wt * r * N
    K[-1, -1] = 12 * (1 + nu) / t**2
    lower_edge = np.zeros(2 * n + 1)
    lower_edge[-1], lower_edge[2 * n - 1] = 1.0, -t / 2
    f -= thrust * lower_edge
    rows = np.zeros((2, 2 * n + 1))
    rows[0, 1] = 1.0
    rows[1, 2 * ring] = 1.0
    if locked:
        rows = np.vstack([rows, lower_edge])
    x, reactions = constrained_solve(K, f, rows)
    return x[0:2 * n:2], x[1:2 * n:2], reactions


# ---------- profile, slope and stress on the rim support ----------
nodes = np.linspace(0, 1, 61)
w_fe, slope_fe, _ = radial_fe(nodes, 60)
profile = (1 - nodes**2) * ((5 + nu) / (1 + nu) - nodes**2) / 64
assert np.max(abs(w_fe - profile)) / profile[0] < 1e-4
assert abs(w_fe[0] / scaled_sag - 1) < 1e-4
assert abs(-slope_fe[-1] * q * a**3 / D / slope - 1) < 1e-3
curvature = 2 * (w_fe[0] - w_fe[1]) / nodes[1]**2 * q * a**2 / D
assert abs(B * curvature * h / 2 / stress - 1) < 5e-3

# ---------- friction at the rim ----------
w_lock, _, lock_reaction = radial_fe(nodes, 60, locked=True)
needed_friction = 3 * a / (8 * h)
locked_sag = w0 * (2 + nu) / (5 + nu)
assert abs(w_lock[0] / w_fe[0] * w0 / locked_sag - 1) < 1e-3
assert abs(abs(lock_reaction[2]) / 0.5 / needed_friction - 1) < 1e-3
w_fric, _, _ = radial_fe(nodes, 60, thrust=friction / 2)
friction_change = -8 * friction * t / (5 + nu)
assert abs((w_fric[0] / w_fe[0] - 1) / friction_change - 1) < 0.01

# ---------- ring moved inward ----------
b = 1 - inset / a
inset_nodes = np.r_[np.linspace(0, b, 61), np.linspace(b, 1, 4)[1:]]
w_inset, _, _ = radial_fe(inset_nodes, 60)
inset_change = w_inset[0] / w_fe[0] - 1
inset_linear = -(4 + 4 * (1 - nu) / (5 + nu)) * inset / a
assert abs(inset_change / inset_linear - 1) < 0.05


# ---------- two-dimensional Ritz calculation with cubic stiffness ----------
def ritz(degree, k11, k12, k66, pins=None):
    """Polynomial plate on the whole rim, or on pins at given angles.
    Returns centre sag and smallest rim reaction divided by its mean."""
    pairs = [(i, j) for i in range(degree + 1) for j in range(degree + 1 - i)]
    I, J = np.array(pairs).T
    eye = np.eye(degree + 1)

    def values(x, order):
        return leg.legvander(x, degree - order) @ leg.legder(eye, order)

    def basis(x, y, ox=0, oy=0):
        return values(x, ox)[:, I] * values(y, oy)[:, J]

    p, wp = leg.leggauss(18)
    r = (p + 1) / 2
    x, y = np.outer(r, c).ravel(), np.outer(r, s).ravel()
    wt = np.repeat(wp / 2 * r * 2 * np.pi / 64, 64)[:, None]
    xx, yy, xy = basis(x, y, 2, 0), basis(x, y, 0, 2), basis(x, y, 1, 1)
    K = (k11 * (xx.T @ (wt * xx) + yy.T @ (wt * yy))
         + k12 * (xx.T @ (wt * yy) + yy.T @ (wt * xx))
         + 4 * k66 * xy.T @ (wt * xy))
    f = (wt * basis(x, y)).sum(axis=0)
    if pins is None:
        waves = np.array([np.cos(k * angles) for k in range(degree + 1)]
                         + [np.sin(k * angles) for k in range(1, degree + 1)])
        rows = waves @ basis(c, s) / 64
    else:
        rows = basis(np.cos(pins), np.sin(pins))
    coef, force = constrained_solve(K, f, rows)
    centre = (basis(np.zeros(1), np.zeros(1)) @ coef)[0]
    lowest = np.min(force @ waves) / force[0] if pins is None else None
    return centre, lowest


w_iso, _ = ritz(12, 1.0, nu, (1 - nu) / 2)
assert abs(w_iso / scaled_sag - 1) < 1e-5
cubic = (Q11 / mean_Q11, Q12 / mean_Q11, Q66 / mean_Q11)
w_cubic, lowest = ritz(12, *cubic)
w_cubic10, lowest10 = ritz(10, *cubic)
cubic_change = w_cubic / scaled_sag - 1
assert abs(w_cubic / w_cubic10 - 1) < 1e-3 and abs(lowest - lowest10) < 0.03
assert abs(cubic_change) < 0.01      # averaged constants suffice for the sag
assert lowest > 0                    # the ring only has to push
pin_angles = np.pi / 2 + np.arange(3) * 2 * np.pi / 3
w_pins, _ = ritz(14, *cubic, pins=pin_angles)
w_pins12, _ = ritz(12, *cubic, pins=pin_angles)
assert abs(w_pins / w_pins12 - 1) < 0.02
assert w_pins > w_cubic


# ---------- midplane stretching: von Karman equations, sliding rim ----------
def large_deflection(load):
    """Centre deflection / h; load is q a^4 / (D h)."""
    x0 = 0.01

    def equations(x, y):
        W, F, dF, n, dn = y
        return np.array([F, dF,
                         -dF / x + F / x**2 + load * x / 2 + n * F,
                         dn, -3 * dn / x - 6 * (1 - nu**2) * F**2 / x**2])

    def ends(l, r):
        return np.array([l[1] - x0 * l[2], l[4], r[0],
                         r[2] + nu * r[1], r[3]])

    x = np.geomspace(x0, 1, 150)
    k = (3 + nu) / (1 + nu)
    guess = np.zeros((5, x.size))
    guess[0] = load * (1 - x**2) * ((5 + nu) / (1 + nu) - x**2) / 64
    guess[1] = load * (x**3 - k * x) / 16
    guess[2] = load * (3 * x**2 - k) / 16
    result = solve_bvp(equations, ends, x, guess, tol=1e-7, max_nodes=20000)
    assert result.success
    return result.y[0, 0] - result.y[1, 0] * x0 / 2


load = q * a**4 / (D * h)
small = large_deflection(0.01 * load) / (0.01 * load)
assert abs(small / scaled_sag - 1) < 1e-4
stretch_change = large_deflection(load) / load / small - 1
assert -0.02 < stretch_change < 0

# ---------- remaining small effects and the claim itself ----------
shear_sag = q * a**2 / (4 * (5 / 6) * C44 * h)
air_density = constants.atm * 0.029 / (constants.R * 293)
thin_change = sag_formula(nu, h - thickness_error) / w0 - 1
thick_change = sag_formula(nu, h + thickness_error) / w0 - 1
assert shear_sag / w0 < 1e-3 and air_density / rho < 1e-3
assert 0.08e-3 < w0 < 0.12e-3

print(f"radius a = {a*1e3:.0f} mm, thickness h = {h*1e6:.0f} um")
print(f"density = {rho:.0f} kg/m3, g = {g:.3f} m/s2")
print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Q11, Q12, Q66 = {Q11/1e9:.1f}, {Q12/1e9:.1f}, {Q66/1e9:.1f} GPa")
print(f"biaxial modulus B = {B/1e9:.1f} GPa")
print(f"angle-averaged Q11 = {mean_Q11/1e9:.1f} GPa")
print(f"averaged Poisson ratio nu = {nu:.3f}")
print(f"bending stiffness D = {D:.2f} N m")
print(f"wafer mass = {rho*np.pi*a**2*h*1e3:.1f} g")
print(f"weight per area q = {q:.2f} Pa")
print(f"rim reaction q a/2 = {q*a/2:.2f} N/m")
print(f"one-line estimate rho g a^4/(B h^2) = "
      f"{rho*g*a**4/(B*h**2)*1e6:.1f} um")
print(f"prefactor 3(5+nu)/16 = {3*(5+nu)/16:.3f}")
print(f"centre sag w0 = {w0*1e6:.1f} um = {w0*1e3:.3f} mm")
print(f"finite-element sag = {w_fe[0]*q*a**4/D*1e6:.1f} um")
print(f"sag / thickness = {w0/h:.3f}")
print(f"rim slope = {slope*1e3:.2f} mrad")
print(f"centre surface stress = {stress/1e6:.2f} MPa")
print(f"directional nu: min {nu_direction.min():.3f}, "
      f"max {nu_direction.max():.3f}")
print(f"sag with those nu: {sag_formula(nu_direction.min())*1e6:.1f}, "
      f"{sag_formula(nu_direction.max())*1e6:.1f} um")
print(f"full cubic stiffness changes sag by {cubic_change*100:.3f} %")
print(f"smallest / mean rim reaction = {lowest:.2f}")
print(f"midplane stretching changes sag by {stretch_change*100:.2f} %")
print(f"transverse shear adds {shear_sag*1e9:.1f} nm")
print(f"air buoyancy changes sag by {-air_density/rho*100:.3f} %")
print(f"linear theory: sag if lower rim were locked = {locked_sag*1e6:.1f} um")
print(f"linear theory: friction coefficient needed to lock = {needed_friction:.1f}")
print(f"linear theory: friction coefficient {friction:.1f} changes sag by "
      f"{friction_change*100:.2f} %")
print(f"ring inset {inset*1e3:.0f} mm changes sag by "
      f"{inset_change*100:.1f} % (first order {inset_linear*100:.1f} %)")
print(f"thickness -{thickness_error*1e6:.0f} um: {thin_change*100:+.1f} %, "
      f"+{thickness_error*1e6:.0f} um: {thick_change*100:+.1f} %")
print(f"centre sag on three rim pins = {w_pins*q*a**4/D*1e6:.0f} um")
print(f"three pins / continuous ring = {w_pins/w_cubic:.2f}")
print("success")
```

Running it gives:

```
radius a = 150 mm, thickness h = 775 um
density = 2330 kg/m3, g = 9.807 m/s2
C11, C12, C44 = 166, 64, 80 GPa
Q11, Q12, Q66 = 141.3, 39.3, 80.0 GPa
biaxial modulus B = 180.7 GPa
angle-averaged Q11 = 155.8 GPa
averaged Poisson ratio nu = 0.159
bending stiffness D = 6.04 N m
wafer mass = 127.6 g
weight per area q = 17.71 Pa
rim reaction q a/2 = 1.33 N/m
one-line estimate rho g a^4/(B h^2) = 106.6 um
prefactor 3(5+nu)/16 = 0.967
centre sag w0 = 103.1 um = 0.103 mm
finite-element sag = 103.1 um
sag / thickness = 0.133
rim slope = 1.07 mrad
centre surface stress = 0.79 MPa
directional nu: min 0.061, max 0.278
sag with those nu: 101.2, 105.5 um
full cubic stiffness changes sag by 0.029 %
smallest / mean rim reaction = 0.84
midplane stretching changes sag by -0.57 %
transverse shear adds 1.9 nm
air buoyancy changes sag by -0.052 %
linear theory: sag if lower rim were locked = 43.2 um
linear theory: friction coefficient needed to lock = 72.6
linear theory: friction coefficient 0.3 changes sag by -0.24 %
ring inset 2 mm changes sag by -6.1 % (first order -6.2 %)
thickness -20 um: +5.4 %, +20 um: -5.0 %
centre sag on three rim pins = 168 um
three pins / continuous ring = 1.63
success
```
